# Inert Dilution in TiCl4 Hydrolysis and ZnO Sulfidation: verification in Python

```python
"""
Result under test: at fixed temperature and total pressure, inert gas shifts an
ideal gas-solid equilibrium in the direction that makes more gas molecules.
TiCl4 + 2 H2O -> TiO2(s) + 4 HCl has gas-mole change +1 and moves forward.
ZnO(s) + H2S -> ZnS(s) + H2O has gas-mole change 0 and does not move.

Symbols: nu = gas stoichiometric numbers, feed = initial reactive gas moles,
inert = inert gas moles, extent = moles of reaction, g = standard reaction free
energy / kT, p = total pressure / 1 bar, residue = unreacted fraction.
Solids are pure and their volume is neglected, ZnO is in excess. Reaction energies are rough inputs.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

mp.mp.dps = 50


def gibbs(extent, nu, feed, inert, g, p):
    """Total Gibbs energy / kT, up to a constant, from chemical potentials."""
    amounts = [mp.mpf(a) + v * extent for a, v in zip(feed, nu)]
    if inert:
        amounts.append(mp.mpf(inert))
    total = sum(amounts)
    mixing = sum(n * mp.log(n * p / total) for n in amounts if n > 0)
    return mp.mpf(g) * extent + mixing


def minimize_gibbs(nu, feed, inert, g, p):
    """Equilibrium extent by golden-section search on the convex Gibbs energy."""
    low = max(-mp.mpf(a) / v for a, v in zip(feed, nu) if v > 0)
    high = min(-mp.mpf(a) / v for a, v in zip(feed, nu) if v < 0)
    ratio = (mp.sqrt(5) - 1) / 2
    left = high - ratio * (high - low)
    right = low + ratio * (high - low)
    g_left = gibbs(left, nu, feed, inert, g, p)
    g_right = gibbs(right, nu, feed, inert, g, p)
    for _ in range(120):
        if g_left < g_right:
            high, right, g_right = right, left, g_left
            left = high - ratio * (high - low)
            g_left = gibbs(left, nu, feed, inert, g, p)
        else:
            low, left, g_left = left, right, g_right
            right = low + ratio * (high - low)
            g_right = gibbs(right, nu, feed, inert, g, p)
    return (low + high) / 2


def hydrolysis_residue(inert, g, p):
    """Unreacted TiCl4 fraction for a 1:2 feed, from the mass-action law."""
    def imbalance(log_u):
        u = np.exp(log_u)
        return (np.log(64) + 4 * np.log1p(-u) - 3 * log_u
                + np.log(p / (4 - u + inert)) + g)
    return float(np.exp(brentq(imbalance, -60, -1e-10, xtol=1e-13)))


# Rough inputs, in eV and eV/K per reaction as written
temperature = 600.0
pressure_torr = 1.0
k_ev = const.k / const.e
kt = k_ev * temperature
p = pressure_torr * const.torr / const.bar
dh_ti, ds_ti = -0.7, 0.7e-3
dh_zn, ds_zn = -0.8, -0.03e-3
dh_so2, ds_so2 = 2.1, 0.6e-3      # H2S + 2 H2O -> SO2 + 3 H2
dh_s2, ds_s2 = 1.8, 0.8e-3        # 2 H2S -> 2 H2 + S2
g_ti = (dh_ti - temperature * ds_ti) / kt
g_zn = (dh_zn - temperature * ds_zn) / kt
g_so2 = (dh_so2 - temperature * ds_so2) / kt
g_s2 = (dh_s2 - temperature * ds_s2) / kt
k_ti, k_zn, k_so2, k_s2 = np.exp([-g_ti, -g_zn, -g_so2, -g_s2])
nu_ti, feed_ti = (-1, -2, 4), (1, 2, 0)
nu_zn, feed_zn = (-1, 1), (1, 0)
inert_ti, inert_zn = 297, 99      # both feeds are then 99 percent inert

# Direct minimization against the two mass-action results
u_ti, u_zn = [], []
for inert in (0, inert_ti):
    direct = float(1 - minimize_gibbs(nu_ti, feed_ti, inert, g_ti, p))
    law = hydrolysis_residue(inert, g_ti, p)
    assert abs(direct / law - 1) < 1e-9
    estimate = (64 * p / (k_ti * (4 + inert))) ** (1 / 3)
    assert abs(estimate / direct - 1) < 1e-3
    u_ti.append(direct)
for inert in (0, inert_zn):
    direct = float(1 - minimize_gibbs(nu_zn, feed_zn, inert, g_zn, p))
    assert abs(direct * (1 + k_zn) - 1) < 1e-9
    u_zn.append(direct)
assert u_ti[1] < u_ti[0]
assert abs(u_zn[1] / u_zn[0] - 1) < 1e-9

# Dilution acts like an equal lowering of the reactive partial pressures
lower_p = p * 4 / (4 + inert_ti)
u_lower_p = float(1 - minimize_gibbs(nu_ti, feed_ti, 0, g_ti, lower_p))
assert abs(u_lower_p / u_ti[1] - 1) < 1e-4

# Response to inert gas for positive, zero and negative gas-mole change
response_cases = [((-1, -2, 4), (1.3, 2.1, 0.4), 0.7),
                  ((-1, 1), (1.2, 0.3), -0.4),
                  ((-1, -3, 2), (1.1, 2.7, 0.2), -1.1)]
for nu, feed, g in response_cases:
    base, step = mp.mpf(2), mp.mpf("0.0001")
    extent = minimize_gibbs(nu, feed, base, g, 1)
    numerical = (minimize_gibbs(nu, feed, base + step, g, 1)
                 - minimize_gibbs(nu, feed, base - step, g, 1)) / (2 * step)
    amounts = [a + v * extent for a, v in zip(feed, nu)]
    total, change = sum(amounts) + base, sum(nu)
    stiffness = sum(v * v / n for v, n in zip(nu, amounts))
    stiffness -= change ** 2 / total
    formula = change / total / stiffness
    assert stiffness > 0
    assert abs(numerical - formula) < 1e-6 * abs(formula) + 1e-15
    assert mp.sign(formula) == np.sign(change)

# Driving-force shift at half conversion, by differentiating Gibbs energy
shifts = []
dilution_factors = []
for nu, feed, inert, g in ((nu_ti, feed_ti, inert_ti, g_ti),
                           (nu_zn, feed_zn, inert_zn, g_zn)):
    half, step = mp.mpf("0.5"), mp.mpf("1e-12")
    slopes = []
    for amount in (0, inert):
        upper = gibbs(half + step, nu, feed, amount, g, p)
        lower = gibbs(half - step, nu, feed, amount, g, p)
        slopes.append((upper - lower) / (2 * step))
    reactive_total = sum(feed) + sum(nu) * 0.5
    factor = (reactive_total + inert) / reactive_total
    shift = float(slopes[1] - slopes[0])
    assert abs(shift + sum(nu) * np.log(factor)) < 1e-10
    shifts.append(shift * kt)
    dilution_factors.append(factor)

# A case with zero standard free energy, and the fixed-volume control
model_plain = minimize_gibbs(nu_ti, feed_ti, 0, 0, 1)
model_diluted = minimize_gibbs(nu_ti, feed_ti, inert_ti, 0, 1)
plain_total = 3 + model_plain
raised_p = (plain_total + inert_ti) / plain_total
model_volume = minimize_gibbs(nu_ti, feed_ti, inert_ti, 0, raised_p)
assert model_diluted > model_plain + 0.01
assert abs(model_volume - model_plain) < 1e-15


def sulfur_equilibrium(inert):
    """H2S, H2O and SO2 moles when steam oxidation of sulfur is allowed."""
    def amounts(log_y):
        y = np.exp(log_y)
        h2s = (1 - 3 * y) / (1 + k_zn)
        return h2s, k_zn * h2s, y

    def imbalance(log_y):
        h2s, water, y = amounts(log_y)
        return (np.log(27) + 4 * log_y - np.log(h2s) - 2 * np.log(water)
                + np.log(p / (1 + y + inert)) + g_so2)
    return amounts(brentq(imbalance, -60, np.log(0.333), xtol=1e-13))


def sulfur_gibbs(x, y, inert):
    """Gibbs energy / kT for sulfidation extent x and oxidation extent y."""
    gases = [1 - x - y, x - 2 * y, y, 3 * y]
    if inert:
        gases.append(mp.mpf(inert))
    total = sum(gases)
    mixing = sum(n * mp.log(n * p / total) for n in gases)
    return mp.mpf(g_zn) * x + mp.mpf(g_so2) * y + mixing


sulfur = []
for inert in (0, inert_zn):
    h2s, water, so2 = sulfur_equilibrium(inert)
    y = mp.mpf(so2)
    x = 1 - y - mp.mpf(h2s)
    step = mp.mpf("1e-20")
    slope_x = (sulfur_gibbs(x + step, y, inert)
               - sulfur_gibbs(x - step, y, inert)) / (2 * step)
    slope_y = (sulfur_gibbs(x, y + step, inert)
               - sulfur_gibbs(x, y - step, inert)) / (2 * step)
    assert abs(slope_x) < 1e-7 and abs(slope_y) < 1e-7
    s2_pressure = k_s2 * (h2s / (3 * so2)) ** 2
    so2_pressure = so2 * p / (1 + so2 + inert)
    sulfur.append((h2s, water, so2, s2_pressure / so2_pressure))
gas_sulfur = [row[0] + row[2] for row in sulfur]
so2_growth = sulfur[1][2] / sulfur[0][2]
assert gas_sulfur[1] > gas_sulfur[0]
assert abs(so2_growth / 100 ** 0.25 - 1) < 1e-3
assert max(row[3] for row in sulfur) < 1e-3

# Rough sizes of effects left out of the ideal hydrolysis calculation
surface_energy, grain_radius = 1.0, 5e-9        # J/m2, m
formula_volume = 0.031e-27                      # m3 per TiO2
curvature_ev = 2 * surface_energy * formula_volume / grain_radius / const.e
grain_residues = [hydrolysis_residue(i, g_ti + curvature_ev / kt, p)
                  for i in (0, inert_ti)]
grain_gain = grain_residues[0] / grain_residues[1]
assert abs(grain_gain / (u_ti[0] / u_ti[1]) - 1) < 1e-3
reference_t, heat_capacity_change = 298.15, 0.1e-3   # K, eV/K
heat_shift = heat_capacity_change * (
    temperature - reference_t
    - temperature * np.log(temperature / reference_t))
heat_residue = hydrolysis_residue(0, g_ti + heat_shift / kt, p)
virial_size = 1e-3                             # m3/mol, rough upper size
imperfection = (virial_size * pressure_torr * const.torr
                / (const.R * temperature))
h2s_mass = 34.08 * const.atomic_mass
site_density = 1e19                            # 1/m2, rough
impact_rate = pressure_torr * const.torr / np.sqrt(
    2 * np.pi * h2s_mass * const.k * temperature) / site_density

print(f"Temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"Total pressure: {pressure_torr:.1f} Torr; P/P0: {p:.5e}")
print(f"Hydrolysis dH: {dh_ti:.2f} eV; dS: {1e3*ds_ti:.2f} meV/K")
print(f"Sulfidation dH: {dh_zn:.2f} eV; dS: {1e3*ds_zn:.2f} meV/K")
print(f"Hydrolysis dG0: {g_ti*kt:.4f} eV; K: {k_ti:.3e}")
print(f"Sulfidation dG0: {g_zn*kt:.4f} eV; K: {k_zn:.3e}")
print(f"Inert moles: hydrolysis {inert_ti}, sulfidation {inert_zn}")
print(f"TiCl4 residue, 0% inert feed: {u_ti[0]:.4e}")
print(f"TiCl4 residue, 99% inert feed: {u_ti[1]:.4e}")
print(f"TiCl4 residue reduction factor: {u_ti[0]/u_ti[1]:.3f}")
print(f"TiCl4 conversion, 0% inert: {100*(1-u_ti[0]):.4f} %")
print(f"TiCl4 conversion, 99% inert: {100*(1-u_ti[1]):.4f} %")
print(f"H2S residue, 0% inert feed: {u_zn[0]:.4e}")
print(f"H2S residue, 99% inert feed: {u_zn[1]:.4e}")
print(f"Half-conversion D, hydrolysis: {dilution_factors[0]:.3f}")
print(f"Half-conversion D, sulfidation: {dilution_factors[1]:.3f}")
ti_kj = shifts[0] * const.e * const.N_A / 1000
print(f"Hydrolysis dG shift: {shifts[0]:.4f} eV = {ti_kj:.2f} kJ/mol")
print(f"Sulfidation dG shift: {abs(shifts[1]):.4f} eV")
print(f"Model dG0=0, P=P0, extent undiluted: {float(model_plain):.4f}")
print(f"Model extent, diluted at fixed P: {float(model_diluted):.4f}")
print(f"Model extent, inert at fixed V: {float(model_volume):.4f}")
print(f"SO2 reaction dH: {dh_so2:.2f} eV; dS: {1e3*ds_so2:.2f} meV/K")
print(f"SO2 reaction K: {k_so2:.3e}")
print(f"S2 reaction dH: {dh_s2:.2f} eV; dS: {1e3*ds_s2:.2f} meV/K")
for label, row, left in zip(("0%", "99%"), sulfur, gas_sulfur):
    print(f"With SO2, {label} inert: H2O/H2S = {row[1]/row[0]:.3e}")
    print(f"  SO2 per H2S fed: {row[2]:.3e}; gas S (H2S+SO2): {left:.3e}")
    print(f"  Estimated S2/SO2 pressure ratio: {row[3]:.1e}")
print(f"SO2 amount growth on dilution: {so2_growth:.3f}")
print(f"Grain radius: {grain_radius*1e9:.1f} nm")
print(f"Surface energy: {surface_energy:.1f} J/m2")
print(f"TiO2 formula volume: {formula_volume*1e27:.3f} nm3")
print(f"Grain curvature energy: {curvature_ev:.4f} eV")
print(f"Grain TiCl4 residue, 0% inert: {grain_residues[0]:.3e}")
print(f"Grain residue reduction factor: {grain_gain:.3f}")
print(f"Heat-capacity change: {heat_capacity_change*1e3:.2f} meV/K")
print(f"Heat-capacity dG shift: {heat_shift:.4f} eV")
print(f"Residue with heat-capacity shift: {heat_residue:.3e}")
print(f"Virial coefficient size: {virial_size*1e6:.0f} cm3/mol")
print(f"Gas imperfection |B|P/RT: {imperfection:.2e}")
print(f"Surface site density: {site_density/1e18:.1f} per nm2")
print(f"H2S impacts per site, pure feed: {impact_rate:.2e} 1/s")
print(f"H2S impacts per site, 99% inert: {impact_rate/100:.2e} 1/s")
print("done: every assertion held")
```

Running it gives:

```
Temperature: 600 K; kT: 0.05170 eV
Total pressure: 1.0 Torr; P/P0: 1.33322e-03
Hydrolysis dH: -0.70 eV; dS: 0.70 meV/K
Sulfidation dH: -0.80 eV; dS: -0.03 meV/K
Hydrolysis dG0: -1.1200 eV; K: 2.556e+09
Sulfidation dG0: -0.7820 eV; K: 3.703e+06
Inert moles: hydrolysis 297, sulfidation 99
TiCl4 residue, 0% inert feed: 2.0278e-04
TiCl4 residue, 99% inert feed: 4.8041e-05
TiCl4 residue reduction factor: 4.221
TiCl4 conversion, 0% inert: 99.9797 %
TiCl4 conversion, 99% inert: 99.9952 %
H2S residue, 0% inert feed: 2.7008e-07
H2S residue, 99% inert feed: 2.7008e-07
Half-conversion D, hydrolysis: 85.857
Half-conversion D, sulfidation: 100.000
Hydrolysis dG shift: -0.2302 eV = -22.21 kJ/mol
Sulfidation dG shift: 0.0000 eV
Model dG0=0, P=P0, extent undiluted: 0.3473
Model extent, diluted at fixed P: 0.6582
Model extent, inert at fixed V: 0.3473
SO2 reaction dH: 2.10 eV; dS: 0.60 meV/K
SO2 reaction K: 2.425e-15
S2 reaction dH: 1.80 eV; dS: 0.80 meV/K
With SO2, 0% inert: H2O/H2S = 3.703e+06
  SO2 per H2S fed: 1.161e-05; gas S (H2S+SO2): 1.188e-05
  Estimated S2/SO2 pressure ratio: 3.2e-08
With SO2, 99% inert: H2O/H2S = 3.703e+06
  SO2 per H2S fed: 3.672e-05; gas S (H2S+SO2): 3.699e-05
  Estimated S2/SO2 pressure ratio: 1.0e-07
SO2 amount growth on dilution: 3.162
Grain radius: 5.0 nm
Surface energy: 1.0 J/m2
TiO2 formula volume: 0.031 nm3
Grain curvature energy: 0.0774 eV
Grain TiCl4 residue, 0% inert: 3.339e-04
Grain residue reduction factor: 4.221
Heat-capacity change: 0.10 meV/K
Heat-capacity dG shift: -0.0118 eV
Residue with heat-capacity shift: 1.880e-04
Virial coefficient size: 1000 cm3/mol
Gas imperfection |B|P/RT: 2.67e-05
Surface site density: 10.0 per nm2
H2S impacts per site, pure feed: 2.46e+05 1/s
H2S impacts per site, 99% inert: 2.46e+03 1/s
done: every assertion held
```
